# Comment: The 2.4 Rigidity Threshold Does Not Decide Whether In2O3 Is Amorphous: a numerical check

```python
"""
Result under test: full bond-length and bond-angle counting gives
n = 5*<r>/2 - 3 constraints per atom for coordination r >= 2.
The value n = 3 marks mean-field rigidity, not existence of a glass.
A 6:4 In2O3 network has n = 9. Disordered ionic minima with n > 3
provide explicit counterexamples to a universal glass criterion.
N: atoms; r: coordination; d: ideal In-O bond length (unit of length).
Energy unit: e^2/(4 pi epsilon_0 d). The cell volume is fixed.
"""
import itertools
import numpy as np
from scipy.optimize import minimize
from scipy.special import erfc

rng = np.random.default_rng(271)


def matrix_rank(matrix):
    values = np.linalg.svd(matrix, compute_uv=False)
    return int(np.sum(values > 1e-9 * values[0]))


def local_angle_rank(vectors):
    """Independent angles at one atom, from the cosine Jacobian."""
    number = len(vectors)
    if number < 2:
        return 0
    units = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    rows = []
    for i, j in itertools.combinations(range(number), 2):
        cosine = units[i] @ units[j]
        row = np.zeros((number, 3))
        row[i] = units[j] - cosine * units[i]
        row[j] = units[i] - cosine * units[j]
        rows.append(row.ravel())
    return matrix_rank(np.array(rows))


def constraints_from_degrees(degrees):
    degrees = np.asarray(degrees)
    angles = np.where(degrees >= 2, 2 * degrees - 3, 0)
    return degrees.sum() / 2 + angles.sum()


def constraint_matrix(number, bonds, vectors, bending=True):
    """Rows are gradients of bond lengths and all bond-angle cosines."""
    rows = []
    neighbours = [[] for _ in range(number)]
    for (i, j), vector in zip(bonds, vectors):
        length = np.linalg.norm(vector)
        unit = vector / length
        row = np.zeros((number, 3))
        row[i], row[j] = -unit, unit
        rows.append(row.ravel())
        neighbours[i].append((j, unit, length))
        neighbours[j].append((i, -unit, length))
    if bending:
        for i, around in enumerate(neighbours):
            for first, second in itertools.combinations(around, 2):
                j, u, length_u = first
                k, w, length_w = second
                cosine = u @ w
                grad_j = (w - cosine * u) / length_u
                grad_k = (u - cosine * w) / length_w
                row = np.zeros((number, 3))
                row[j] += grad_j
                row[k] += grad_k
                row[i] -= grad_j + grad_k
                rows.append(row.ravel())
    return np.array(rows)


def random_graph(degrees):
    """Simple random graph with the requested coordination numbers."""
    stubs = np.repeat(np.arange(len(degrees)), degrees)
    for _ in range(20000):
        pairs = np.sort(rng.permutation(stubs).reshape(-1, 2), axis=1)
        if np.any(pairs[:, 0] == pairs[:, 1]):
            continue
        if len(np.unique(pairs, axis=0)) == len(pairs):
            return pairs
    raise RuntimeError("no simple graph found")


# Independent angles for generic directions and for a regular octahedron.
angle_ranks = []
for coordination in range(2, 7):
    found = local_angle_rank(rng.normal(size=(coordination, 3)))
    assert found == 2 * coordination - 3
    angle_ranks.append(found)
octahedron = np.vstack((np.eye(3), -np.eye(3)))
octahedron_rank = local_angle_rank(octahedron)
assert octahedron_rank == 9
print("Independent angles, r=2..6:", *angle_ranks)
print("Independent angles, regular octahedron:", octahedron_rank)

# Explicit networks check the rigidity count and its lower bound.
network_size = 200
print("Random networks: atoms =", network_size)
print("<r>, counted 3-n, actual internal zero modes/atom:")
for fourfold_fraction in (0.1, 0.2, 0.4):
    fourfold = round(network_size * fourfold_fraction)
    degrees = np.array([4] * fourfold + [2] * (network_size - fourfold))
    graph = random_graph(degrees)
    points = rng.normal(size=(network_size, 3))
    vectors = points[graph[:, 1]] - points[graph[:, 0]]
    rank = matrix_rank(constraint_matrix(network_size, graph, vectors))
    zero_modes = 3 * network_size - rank
    mean_r = degrees.mean()
    counted = 3 - (2.5 * mean_r - 3)
    assert zero_modes >= network_size * counted - 1e-9
    internal = (zero_modes - 6) / network_size
    if fourfold_fraction != 0.2:
        assert abs(internal - max(counted, 0)) < 0.10
    print(f"  {mean_r:.2f}  {counted:+.3f}  {internal:.3f}")

# Ideal bixbyite is fluorite with one quarter of the anion sites vacant.
base = np.array([[1, 1, 1], [3, 7, 5], [7, 5, 3], [5, 3, 7]])
vacancies = np.vstack((base, -base, base + 4, -base + 4)) % 8
vacancy_set = {tuple(site) for site in vacancies}
cations = [site for site in itertools.product((0, 2, 4, 6), repeat=3)
           if (sum(site) // 2) % 2 == 1]
anions = [site for site in itertools.product((1, 3, 5, 7), repeat=3)
          if site not in vacancy_set]
n_in, n_o = len(cations), len(anions)
number = n_in + n_o
assert (n_in, n_o) == (32, 48)
box = 8 / np.sqrt(3)
ideal = np.array(cations + anions, dtype=float) * box / 8
charges = np.array([3.0] * n_in + [-2.0] * n_o)
charge_product = np.outer(charges, charges)
unlike = charge_product < 0
pair_charge = charge_product - np.diag(np.diag(charge_product))
cutoff_squared = (box / 2) ** 2


def periodic_bonds(positions, bond_cutoff):
    difference = positions[None, n_in:] - positions[:n_in, None]
    difference -= box * np.round(difference / box)
    distances = np.linalg.norm(difference, axis=2)
    i, j = np.where(distances < bond_cutoff)
    bonds = np.column_stack((i, j + n_in))
    degrees = np.bincount(bonds.ravel(), minlength=number)
    return bonds, difference[i, j], degrees


bonds, vectors, degrees = periodic_bonds(ideal, 1.4)
assert np.all(degrees[:n_in] == 6) and np.all(degrees[n_in:] == 4)
ideal_count = constraints_from_degrees(degrees)
ideal_rank = matrix_rank(constraint_matrix(number, bonds, vectors))
stretch_rank = matrix_rank(
    constraint_matrix(number, bonds, vectors, bending=False))
assert ideal_rank == 3 * number - 3
assert abs(ideal_count / number - (2.5 * degrees.mean() - 3)) < 1e-12
assert 3 * number - stretch_rank > 3
print("Ideal cell: In atoms, O atoms =", n_in, n_o)
print(f"Ideal cell side = {box:.4f} d")
print("Ideal coordination In, O =", degrees[0], degrees[-1])
print(f"Ideal mean coordination = {degrees.mean():.2f}")
print(f"Ideal full constraints per atom = {ideal_count / number:.2f}")
print(f"Ideal excess over 3 per atom = {ideal_count / number - 3:.2f}")
print(f"Ideal stretching constraints per atom = {len(bonds) / number:.2f}")
print("Ideal full constraints, rank, redundant =", int(ideal_count),
      ideal_rank, int(ideal_count - ideal_rank))
print("Ideal stretching-only rank, internal zero modes =",
      stretch_rank, 3 * number - 3 - stretch_rank)
print("In2O3 r_In, r_O, full constraints per atom:")
for r_in in (3, 5, 6):
    r_o = 2 * r_in / 3
    per_atom = (2 * (2.5 * r_in - 3) + 3 * (2.5 * r_o - 3)) / 5
    print(f"  {r_in:.0f}  {r_o:.3f}  {per_atom:.2f}")
ax2_full = constraints_from_degrees([4, 2, 2]) / 3
ax2_released = ax2_full - 2 / 3
print(f"AX2 constraints/atom: full {ax2_full:.3f}, "
      f"X angles released {ax2_released:.3f}")

# One wave vector of each +k, -k pair for the Ewald reciprocal sum.
half_waves = np.array(
    [wave for wave in itertools.product(range(-7, 8), repeat=3)
     if wave > (0, 0, 0) and sum(n * n for n in wave) <= 56])
k_vectors = 2 * np.pi / box * half_waves
k_squared = np.sum(k_vectors**2, axis=1)
splitting = 1.8


def distances_and_vectors(positions):
    difference = positions[:, None] - positions[None]
    difference -= box * np.round(difference / box)
    squared = np.sum(difference**2, axis=2)
    np.fill_diagonal(squared, cutoff_squared)
    return np.sqrt(squared), difference


def short_repulsion(distance):
    """Tapered r^-12 repulsion: value, first and second derivative."""
    taper = np.maximum(1 - distance**2 / cutoff_squared, 0)
    inverse = distance**-12
    value = inverse * taper**3
    first = (-12 * inverse / distance * taper**3
             - 6 * inverse * distance * taper**2 / cutoff_squared)
    second = (156 * inverse / distance**2 * taper**3
              + 138 * inverse * taper**2 / cutoff_squared
              + 24 * inverse * distance**2 * taper / cutoff_squared**2)
    return unlike * value, unlike * first, unlike * second


def energy_gradient(flat, repulsion, alpha=splitting):
    positions = flat.reshape(-1, 3)
    distance, difference = distances_and_vectors(positions)
    screened = erfc(alpha * distance) / distance
    gaussian = (2 * alpha / np.sqrt(np.pi)
                * np.exp(-(alpha * distance)**2))
    value, first, _ = short_repulsion(distance)
    energy = np.sum(pair_charge * screened + repulsion * value) / 2
    slope = (-pair_charge * (screened + gaussian) / distance
             + repulsion * first)
    gradient = np.einsum("ij,ijk->ik", slope / distance, difference)
    weights = (4 * np.pi / box**3
               * np.exp(-k_squared / (4 * alpha**2)) / k_squared)
    phases = positions @ k_vectors.T
    cosines, sines = np.cos(phases), np.sin(phases)
    sum_cos, sum_sin = charges @ cosines, charges @ sines
    energy += np.sum(weights * (sum_cos**2 + sum_sin**2))
    energy -= alpha / np.sqrt(np.pi) * np.sum(charges**2)
    gradient += 2 * charges[:, None] * (
        cosines @ ((weights * sum_sin)[:, None] * k_vectors)
        - sines @ ((weights * sum_cos)[:, None] * k_vectors))
    return energy, gradient.ravel()


def hessian(flat, repulsion):
    positions = flat.reshape(-1, 3)
    distance, difference = distances_and_vectors(positions)
    screened = erfc(splitting * distance) / distance
    gaussian = (2 * splitting / np.sqrt(np.pi)
                * np.exp(-(splitting * distance)**2))
    _, first, second = short_repulsion(distance)
    slope = (-pair_charge * (screened + gaussian) / distance
             + repulsion * first)
    bend = (pair_charge * (2 * (screened + gaussian) / distance**2
                           + 2 * splitting**2 * gaussian)
            + repulsion * second)
    units = difference / distance[:, :, None]
    weights = (8 * np.pi / box**3
               * np.exp(-k_squared / (4 * splitting**2)) / k_squared)
    phases = positions @ k_vectors.T
    cosines, sines = np.cos(phases), np.sin(phases)
    blocks = np.empty((number, 3, number, 3))
    for a in range(3):
        for b in range(3):
            outer = units[:, :, a] * units[:, :, b]
            pair = -(slope / distance * ((a == b) - outer) + bend * outer)
            factor = weights * k_vectors[:, a] * k_vectors[:, b]
            pair += charge_product * ((cosines * factor) @ cosines.T
                                      + (sines * factor) @ sines.T)
            np.fill_diagonal(pair, 0)
            np.fill_diagonal(pair, -pair.sum(axis=1))
            blocks[:, a, :, b] = pair
    result = blocks.reshape(3 * number, 3 * number)
    return (result + result.T) / 2


# Coulomb virial is minus its energy; zero total virial sets the repulsion.
coulomb_energy = energy_gradient(ideal.ravel(), 0.0)[0]
other_energy = energy_gradient(ideal.ravel(), 0.0, alpha=1.5)[0]
assert abs(coulomb_energy - other_energy) / number < 2e-3
ideal_distance = distances_and_vectors(ideal)[0]
repulsion_virial = np.sum(
    short_repulsion(ideal_distance)[1] * ideal_distance) / 2
repulsion = coulomb_energy / repulsion_virial
assert repulsion > 0


def quench(start):
    result = minimize(energy_gradient, start.ravel(), args=(repulsion,),
                      jac=True, method="L-BFGS-B",
                      options={"maxiter": 1200, "maxfun": 1300,
                               "ftol": 1e-14, "gtol": 1e-4, "maxcor": 30})
    flat = result.x
    for _ in range(8):
        gradient = energy_gradient(flat, repulsion)[1]
        if np.max(np.abs(gradient)) < 1e-8:
            break
        inverse = np.linalg.pinv(hessian(flat, repulsion),
                                 rcond=1e-7, hermitian=True)
        flat = flat - inverse @ gradient
    energy, gradient = energy_gradient(flat, repulsion)
    curvatures = np.linalg.eigvalsh(hessian(flat, repulsion))
    return flat.reshape(-1, 3), energy, np.max(np.abs(gradient)), curvatures


def random_start():
    """Random ions, excluding only very close initial contacts."""
    accepted = []
    while len(accepted) < number:
        trial = rng.random(3) * box
        if accepted:
            difference = np.array(accepted) - trial
            difference -= box * np.round(difference / box)
            if np.min(np.sum(difference**2, axis=1)) < 0.75**2:
                continue
        accepted.append(trial)
    return np.array(accepted)


waves = np.array([wave for wave in itertools.product(range(-4, 5), repeat=3)
                  if any(wave)])


def largest_cation_peak(positions):
    phases = 2 * np.pi / box * positions[:n_in] @ waves.T
    return np.max(np.abs(np.exp(1j * phases).mean(axis=0))**2)


# Forces and Hessian must agree with finite differences before use.
probe = (ideal + rng.normal(scale=0.02, size=ideal.shape)).ravel()
direction = rng.normal(size=probe.size)
direction /= np.linalg.norm(direction)
step = 1e-5
plus = energy_gradient(probe + step * direction, repulsion)
minus = energy_gradient(probe - step * direction, repulsion)
numerical = (plus[0] - minus[0]) / (2 * step)
assert abs(numerical
           - energy_gradient(probe, repulsion)[1] @ direction) < 1e-5
numerical_curvature = (plus[1] - minus[1]) / (2 * step)
assert np.max(np.abs(numerical_curvature
                     - hessian(probe, repulsion) @ direction)) < 1e-3

crystal, crystal_energy, crystal_force, crystal_curvatures = quench(
    ideal + rng.normal(scale=0.01, size=ideal.shape))
crystal_degrees = periodic_bonds(crystal, 1.4)[2]
crystal_peak = largest_cation_peak(crystal)
assert crystal_force < 1e-6
print(f"Ideal crystal Coulomb energy/atom = {coulomb_energy / number:.4f} "
      "e^2/(4 pi eps0 d)")
print(f"Repulsion coefficient = {repulsion:.5f} e^2 d^11/(4 pi eps0)")
print(f"Relaxed crystal energy/atom = {crystal_energy / number:.5f} "
      "e^2/(4 pi eps0 d)")
print(f"Relaxed crystal mean r_In, r_O = "
      f"{crystal_degrees[:n_in].mean():.3f}, "
      f"{crystal_degrees[n_in:].mean():.3f}")
print(f"Relaxed crystal largest cation peak = {crystal_peak:.3f}")
print(f"Relaxed crystal fourth-lowest curvature = "
      f"{crystal_curvatures[3]:.4f} e^2/(4 pi eps0 d^3)")

for sample in range(1, 4):
    glass, energy, force, curvatures = quench(random_start())
    assert force < 1e-6
    assert np.max(np.abs(curvatures[:3])) < 1e-4
    assert curvatures[3] > 1e-3
    assert energy > crystal_energy
    peak = largest_cation_peak(glass)
    assert peak < 0.7 * crystal_peak
    counts = []
    for bond_cutoff in (1.3, 1.4, 1.5):
        glass_degrees = periodic_bonds(glass, bond_cutoff)[2]
        counts.append(constraints_from_degrees(glass_degrees) / number)
    assert min(counts) > 3
    bonds, vectors, degrees = periodic_bonds(glass, 1.4)
    around = [[] for _ in range(number)]
    for (i, j), vector in zip(bonds, vectors):
        around[i].append(vector)
        around[j].append(-vector)
    direct_count = len(bonds) + sum(
        local_angle_rank(np.array(group)) for group in around)
    assert direct_count == constraints_from_degrees(degrees)
    rank = matrix_rank(constraint_matrix(number, bonds, vectors))
    assert rank == 3 * number - 3
    print(f"Quench {sample}: mean r_In, r_O, all = "
          f"{degrees[:n_in].mean():.3f}, {degrees[n_in:].mean():.3f}, "
          f"{degrees.mean():.3f}")
    print("  constraints/atom at cutoffs 1.3, 1.4, 1.5 d =",
          *(f"{value:.3f}" for value in counts))
    print("  full constraints, rank, redundant =", int(direct_count),
          rank, int(direct_count - rank))
    print(f"  energy/atom above crystal = "
          f"{(energy - crystal_energy) / number:.5f} e^2/(4 pi eps0 d)")
    print(f"  lowest nonzero curvature = {curvatures[3]:.4f} "
          "e^2/(4 pi eps0 d^3)")
    print(f"  largest cation peak (dimensionless) = {peak:.3f}")

print("OK")
```

Running it gives:

```
Independent angles, r=2..6: 1 3 5 7 9
Independent angles, regular octahedron: 9
Random networks: atoms = 200
<r>, counted 3-n, actual internal zero modes/atom:
  2.20  +0.500  0.475
  2.40  +0.000  0.095
  2.80  -1.000  0.000
Ideal cell: In atoms, O atoms = 32 48
Ideal cell side = 4.6188 d
Ideal coordination In, O = 6 4
Ideal mean coordination = 4.80
Ideal full constraints per atom = 9.00
Ideal excess over 3 per atom = 6.00
Ideal stretching constraints per atom = 2.40
Ideal full constraints, rank, redundant = 720 237 483
Ideal stretching-only rank, internal zero modes = 189 48
In2O3 r_In, r_O, full constraints per atom:
  3  2.000  3.00
  5  3.333  7.00
  6  4.000  9.00
AX2 constraints/atom: full 3.667, X angles released 3.000
Ideal crystal Coulomb energy/atom = -4.8988 e^2/(4 pi eps0 d)
Repulsion coefficient = 0.28428 e^2 d^11/(4 pi eps0)
Relaxed crystal energy/atom = -4.65162 e^2/(4 pi eps0 d)
Relaxed crystal mean r_In, r_O = 6.000, 4.000
Relaxed crystal largest cation peak = 0.873
Relaxed crystal fourth-lowest curvature = 2.5834 e^2/(4 pi eps0 d^3)
Quench 1: mean r_In, r_O, all = 6.438, 4.292, 5.150
  constraints/atom at cutoffs 1.3, 1.4, 1.5 d = 9.312 9.875 10.750
  full constraints, rank, redundant = 790 237 553
  energy/atom above crystal = 0.08887 e^2/(4 pi eps0 d)
  lowest nonzero curvature = 0.3500 e^2/(4 pi eps0 d^3)
  largest cation peak (dimensionless) = 0.235
Quench 2: mean r_In, r_O, all = 6.469, 4.312, 5.175
  constraints/atom at cutoffs 1.3, 1.4, 1.5 d = 9.625 9.938 10.812
  full constraints, rank, redundant = 795 237 558
  energy/atom above crystal = 0.09777 e^2/(4 pi eps0 d)
  lowest nonzero curvature = 0.6742 e^2/(4 pi eps0 d^3)
  largest cation peak (dimensionless) = 0.212
Quench 3: mean r_In, r_O, all = 6.625, 4.417, 5.300
  constraints/atom at cutoffs 1.3, 1.4, 1.5 d = 9.750 10.250 10.688
  full constraints, rank, redundant = 820 237 583
  energy/atom above crystal = 0.08318 e^2/(4 pi eps0 d)
  lowest nonzero curvature = 0.5050 e^2/(4 pi eps0 d^3)
  largest cation peak (dimensionless) = 0.369
OK
```
